# Evjen's fractional charges and the Madelung constant of rock salt: test program

```python
"""
Evjen's fractional boundary charges for the rock salt Madelung constant.

Ions of charge (-1)^(i+j+k) sit at integer points; length unit d is the
nearest-neighbour distance. M is minus the potential at the positive ion at
the origin, in units e/(4 pi eps0 d). M_n is the same quantity for a cube of
half-edge n whose face, edge and corner ions have weights 1/2, 1/4, 1/8.
Result under test: M_1 = 1.456, M_2 = 1.752, M_n -> M = 1.7476, with
    M_n - M ~ (-1)^n * 5 / (72 sqrt(3) n^4),
because the building cell has no moments below order six.
Contrasts: cubes with full surface charges, and CsCl cubes, whose cells are
neutral but have a nonzero second moment sum(q r^2).
"""
import itertools
import numpy as np
import sympy as sp
from scipy.special import erfc
from scipy.constants import e, epsilon_0, pi


def cube(n, surface_factor=0.5):
    """Coordinates and weighted charges of a rock salt cube of half-edge n."""
    line = np.arange(-n, n + 1)
    line_charge = np.where(line % 2 == 0, 1.0, -1.0)
    line_charge[[0, -1]] *= surface_factor
    x, y, z = np.meshgrid(line, line, line, indexing="ij")
    q = np.einsum("i,j,k->ijk", line_charge, line_charge, line_charge)
    return x, y, z, q


def madelung_from_cube(n, surface_factor=0.5):
    x, y, z, q = cube(n, surface_factor)
    r = np.sqrt(x**2 + y**2 + z**2)
    away = r > 0
    return -np.sum(q[away] / r[away])


def ewald_madelung(positions, charges, period, alpha):
    """Minus the zero-mean potential at ion 0, which lies at the origin."""
    images = np.array(list(itertools.product(range(-4, 5), repeat=3)))
    total = 0.0
    for position, charge in zip(positions, charges):
        r = np.linalg.norm(position + period * images, axis=1)
        r = r[r > 1e-9]
        total += charge * np.sum(erfc(alpha * r) / r)
    k = np.array(list(itertools.product(range(-8, 9), repeat=3)))
    k = 2 * pi / period * k[np.any(k != 0, axis=1)]
    k2 = np.sum(k**2, axis=1)
    structure = np.cos(k @ positions.T) @ charges
    total += 4 * pi / period**3 * np.sum(
        np.exp(-k2 / (4 * alpha**2)) / k2 * structure)
    return -(total - 2 * alpha * charges[0] / np.sqrt(pi))


def cscl_from_cube(twice_half_edge):
    """CsCl analogue of M_n, lengths in units of the cubic edge a."""
    N = twice_half_edge
    u = np.arange(-N, N + 1)
    x, y, z = np.meshgrid(u, u, u, indexing="ij")
    even = (x % 2 == 0) & (y % 2 == 0) & (z % 2 == 0)
    odd = (x % 2 == 1) & (y % 2 == 1) & (z % 2 == 1)
    q = even.astype(float) - odd.astype(float)
    for coordinate in (x, y, z):
        q = q * np.where(np.abs(coordinate) == N, 0.5, 1.0)
    r = 0.5 * np.sqrt(x**2 + y**2 + z**2)
    away = r > 0
    return -np.sum(q[away] / r[away])


# Reference Madelung constants from Ewald sums with two splittings
salt_positions = np.array(list(itertools.product((0, 1), repeat=3)), float)
salt_charges = (-1.0) ** salt_positions.sum(axis=1)
M = ewald_madelung(salt_positions, salt_charges, 2.0, 1.25)
assert abs(M - ewald_madelung(salt_positions, salt_charges, 2.0, 1.75)) < 1e-10
cs_positions = np.array([[0.0, 0.0, 0.0], [0.5, 0.5, 0.5]])
cs_charges = np.array([1.0, -1.0])
M_cs = ewald_madelung(cs_positions, cs_charges, 1.0, 2.5)
assert abs(M_cs - ewald_madelung(cs_positions, cs_charges, 1.0, 3.5)) < 1e-10

# Contributions of classes of equivalent ions in the first two cubes
for n in (1, 2):
    print(f"Cube n={n}: class, number, charge, weight, contribution to M_n")
    class_sum = 0.0
    for c in itertools.combinations_with_replacement(range(n, -1, -1), 3):
        if c == (0, 0, 0):
            continue
        number = len(set(itertools.permutations(c))) * 2 ** sum(v > 0 for v in c)
        sign = (-1) ** sum(c)
        weight = 0.5 ** c.count(n)
        part = -number * sign * weight / np.sqrt(sum(v * v for v in c))
        class_sum += part
        print(f"  {c} {number:3d} {sign:+d} {weight:.3f} {part:+.5f}")
    assert abs(class_sum - madelung_from_cube(n)) < 1e-12
assert abs(madelung_from_cube(1) - 1.456) < 5e-4
assert abs(madelung_from_cube(2) - 1.752) < 5e-4
assert abs(M - 1.7476) < 5e-5

# Moments: nothing through order five, then the x^2 y^2 z^2 moment
for n in range(1, 6):
    x, y, z, q = cube(n)
    for a, b, c in itertools.product(range(6), repeat=3):
        if a + b + c <= 5:
            assert abs(np.sum(q * x**a * y**b * z**c)) < 1e-8
    assert abs(np.sum(q * x**2 * y**2 * z**2) - (-1) ** n * n**3) < 1e-8

# Cubes of either parity are tiled by identical cells of edge 2
cell_x, cell_y, cell_z, cell_q = cube(1)
for n in (2, 3, 4, 5):
    tiled = np.zeros((2 * n + 1,) * 3)
    centres = range(-n + 1, n, 2)
    for a, b, c in itertools.product(centres, repeat=3):
        i, j, k = a + n, b + n, c + n
        tiled[i-1:i+2, j-1:j+2, k-1:k+2] += (-1) ** (n - 1) * cell_q
    assert len(centres) == n
    assert np.allclose(tiled, cube(n)[3], atol=1e-12)

# Distant potential of one positive-centred cell
sx, sy, sz = sp.symbols("x y z", real=True)
inverse_r = 1 / sp.sqrt(sx**2 + sy**2 + sz**2)
sixth = sp.lambdify((sx, sy, sz),
                    sp.diff(inverse_r, sx, 2, sy, 2, sz, 2), "numpy")


def cell_potential(point):
    r = np.sqrt((point[0] - cell_x)**2 + (point[1] - cell_y)**2
                + (point[2] - cell_z)**2)
    return np.sum(cell_q / r)


for direction in ([1.0, 0.0, 0.0], [1.0, 1.0, 1.0]):
    unit = np.array(direction) / np.linalg.norm(direction)
    near, far = cell_potential(20 * unit), cell_potential(40 * unit)
    assert abs(near / (-sixth(*(20 * unit)) / 8) - 1) < 0.01
    assert abs(near / far / 2**7 - 1) < 0.01
axis_near = cell_potential(np.array([20.0, 0.0, 0.0]))
axis_far = cell_potential(np.array([40.0, 0.0, 0.0]))

# Exterior integral: quadrature over faces against the corner formula
nodes, gauss = np.polynomial.legendre.leggauss(40)
Y, Z = np.meshgrid(nodes, nodes, indexing="ij")
J_quadrature = 6 / 4 * np.sum(np.outer(gauss, gauss)
                              * sixth(np.ones_like(Y), Y, Z))
J_corner = 120 / 3**3.5
assert abs(J_quadrature - J_corner) < 1e-8
coefficient = 5 / (72 * np.sqrt(3))
for n in range(8, 14):
    scaled = (-1) ** n * n**4 * (madelung_from_cube(n) - M)
    assert abs(scaled / coefficient - 1) < 0.01

# Full surface charges: slow convergence governed by corner charge
for n in (20, 21):
    scaled = -(-1) ** n * n * (madelung_from_cube(n, 1.0) - M)
    assert abs(scaled * np.sqrt(3) - 1) < 1 / n

# CsCl: two surface terminations, two limits displaced by the mean potential
corners = np.array(list(itertools.product((-0.5, 0.5), repeat=3)))
second_moment = -np.sum(corners**2) / 8
mean_potential = -2 * pi / 3 * second_moment
cs_opposite, cs_same = cscl_from_cube(41), cscl_from_cube(40)
assert abs(cs_opposite - (M_cs - mean_potential)) < 0.01
assert abs(cs_same - (M_cs + mean_potential)) < 0.01

print(f"Ewald Madelung constant of rock salt M = {M:.8f}")
print("n, M_n, M_n - M, (-1)^n n^4 (M_n - M), M_n with full surface charges")
for n in (1, 2, 3, 4, 5, 6, 10, 20):
    value = madelung_from_cube(n)
    print(f"  {n:2d} {value:.7f} {value - M:+.2e} "
          f"{(-1)**n * n**4 * (value - M):.5f} {madelung_from_cube(n, 1.0):.5f}")
print(f"Predicted limit of scaled error 5/(72 sqrt3) = {coefficient:.5f}")
print(f"Exterior integral J = {J_quadrature:.5f} (units d^-4)")
print(f"Cell potential on x axis at 20 d = {axis_near:.4e} e/(4 pi eps0 d)")
print(f"Cell potential on x axis at 40 d = {axis_far:.4e} e/(4 pi eps0 d)")
print(f"Ratio of these two potentials = {axis_near / axis_far:.2f}")
print(f"CsCl Madelung constant per cube edge a = {M_cs:.5f}")
print(f"CsCl positive-centred cell sum(q r^2) = {second_moment:.3f} e a^2")
print(f"CsCl mean potential = {mean_potential:.5f} e/(4 pi eps0 a)")
print(f"CsCl cube, half-edge 20.5 a, opposite-ion surface: {cs_opposite:.4f}")
print(f"CsCl cube, half-edge 20 a, same-ion surface: {cs_same:.4f}")
print(f"Average of the two CsCl cubes: {(cs_opposite + cs_same) / 2:.4f}")

distance = 0.25e-9
volt_unit = e / (4 * pi * epsilon_0 * distance)
print(f"Model distance d = {distance * 1e9:.2f} nm")
print(f"Potential unit e/(4 pi eps0 d) = {volt_unit:.4f} V")
print(f"Ewald potential at positive site = {-M * volt_unit:.4f} V")
for n in (1, 2, 3, 4, 6):
    value = madelung_from_cube(n)
    print(f"Cube n={n}: {(2*n+1)**3} ions, potential {-value*volt_unit:.4f} V,"
          f" error {-(value - M) * volt_unit * 1e3:+.3f} mV")
print("all assertions hold")
```

Printed output:

```
Cube n=1: class, number, charge, weight, contribution to M_n
  (1, 1, 1)   8 -1 0.125 +0.57735
  (1, 1, 0)  12 +1 0.250 -2.12132
  (1, 0, 0)   6 -1 0.500 +3.00000
Cube n=2: class, number, charge, weight, contribution to M_n
  (2, 2, 2)   8 +1 0.125 -0.28868
  (2, 2, 1)  24 -1 0.250 +2.00000
  (2, 2, 0)  12 +1 0.250 -1.06066
  (2, 1, 1)  24 +1 0.500 -4.89898
  (2, 1, 0)  24 -1 0.500 +5.36656
  (2, 0, 0)   6 +1 0.500 -1.50000
  (1, 1, 1)   8 -1 1.000 +4.61880
  (1, 1, 0)  12 +1 1.000 -8.48528
  (1, 0, 0)   6 -1 1.000 +6.00000
Ewald Madelung constant of rock salt M = 1.74756459
n, M_n, M_n - M, (-1)^n n^4 (M_n - M), M_n with full surface charges
   1 1.4560299 -2.92e-01 0.29153 2.13352
   2 1.7517691 +4.20e-03 0.06727 1.51665
   3 1.7470416 -5.23e-04 0.04237 1.91250
   4 1.7477211 +1.57e-04 0.04007 1.61927
   5 1.7475005 -6.41e-05 0.04006 1.85254
   6 1.7475955 +3.09e-05 0.04008 1.65874
  10 1.7475686 +4.01e-06 0.04009 1.69258
  20 1.7475648 +2.51e-07 0.04009 1.71940
Predicted limit of scaled error 5/(72 sqrt3) = 0.04009
Exterior integral J = 2.56600 (units d^-4)
Cell potential on x axis at 20 d = -8.7888e-09 e/(4 pi eps0 d)
Cell potential on x axis at 40 d = -6.8664e-11 e/(4 pi eps0 d)
Ratio of these two potentials = 128.00
CsCl Madelung constant per cube edge a = 2.03536
CsCl positive-centred cell sum(q r^2) = -0.750 e a^2
CsCl mean potential = 1.57080 e/(4 pi eps0 a)
CsCl cube, half-edge 20.5 a, opposite-ion surface: 0.4648
CsCl cube, half-edge 20 a, same-ion surface: 3.6059
Average of the two CsCl cubes: 2.0354
Model distance d = 0.25 nm
Potential unit e/(4 pi eps0 d) = 5.7599 V
Ewald potential at positive site = -10.0657 V
Cube n=1: 27 ions, potential -8.3865 V, error +1679.198 mV
Cube n=2: 125 ions, potential -10.0899 V, error -24.218 mV
Cube n=3: 343 ions, potential -10.0627 V, error +3.013 mV
Cube n=4: 729 ions, potential -10.0666 V, error -0.902 mV
Cube n=6: 2197 ions, potential -10.0659 V, error -0.178 mV
all assertions hold
```
